# Why total energies from different ultrasoft pseudopotentials cannot be compared: a numerical check

```python
"""Four ultrasoft pseudopotentials (USPP) for oxygen, Rydberg units, spherical LDA.
Tests: eigenvalue match to the all-electron (AE) atom; E_ref = sum f eps_AE - double
counting of n_ref versus direct minimisation; Janak slope, curvature and integral;
variational rise inside one potential; offsets spread far more than differences."""
import numpy as np
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve
from scipy.constants import physical_constants
from numpy.polynomial import Polynomial
from pyscf.dft import libxc

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
Z, R, K_DEG, NG = 8, 22.0, 7, 10
special = [0.7, 1.3, 1.6]          # matching radii: basis only C2 there
geo = [x for x in np.geomspace(0.02, R, 42)[:-1]
       if min(abs(x - s) / s for s in special) > 0.06]
breaks = np.array(sorted([0.0, R] + geo + special))
knots = np.array(sorted([0.0] * 8 + [R] * 8 + geo + special * 5))
nb = len(knots) - K_DEG - 1
spl = BSpline(knots, np.eye(nb), K_DEG)
xg, wg = np.polynomial.legendre.leggauss(NG)
half = 0.5 * np.diff(breaks)
r = (0.5 * (breaks[1:] + breaks[:-1])[:, None] + half[:, None] * xg).ravel()
w = (half[:, None] * wg).ravel()
Bf, dB = spl(r)[:, 1:-1], spl(r, nu=1)[:, 1:-1]     # u(0) = u(R) = 0
pot = lambda V: Bf.T @ ((w * V)[:, None] * Bf)
OV, KIN = pot(np.ones_like(r)), dB.T @ (w[:, None] * dB)
T = [KIN, KIN + 2.0 * pot(1.0 / r**2)]
KINV = np.linalg.inv(KIN)

def hartree(rho):      # (r V_H)'' = -2 rho / r
    return 2 * (w @ rho) / R + Bf @ (KINV @ (Bf.T @ (2 * w * rho / r))) / r

def xc(rho):
    n = np.maximum(rho, 1e-30) / (4 * np.pi * r**2)
    exc, vxc = libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[:2]
    return 2 * (w @ (np.ravel(exc) * rho)), 2 * np.ravel(vxc[0])

def energy(m, orbs):   # total energy from its definition; orbs = [(l, f, c)]
    rho = sum(f * ((Bf @ c)**2 + m["Q"][l] * (m["b"][l] @ c)**2) for l, f, c in orbs)
    terms = np.array([sum(f * c @ T[l] @ c for l, f, c in orbs),
                      sum(f * m["D0"][l] * (m["b"][l] @ c)**2 for l, f, c in orbs),
                      w @ (m["Vion"] * rho), 0.5 * w @ (hartree(rho) * rho), xc(rho)[0]])
    return terms, rho

def scf(m, fs, fp, rho):
    occ = m["core"] + [(0, len(m["core"]), fs), (1, 0, fp)]
    rho = rho * sum(o[2] for o in occ) / (w @ rho)
    hist, sw = [], np.sqrt(w)
    for it in range(150):
        V = m["Vion"] + hartree(rho) + xc(rho)[1]
        sol = []
        for l in (0, 1):
            bb = np.outer(m["b"][l], m["b"][l])
            D = m["D0"][l] + w @ (m["Q"][l] * V)
            sol.append(eigh(T[l] + pot(V) + D * bb, OV + m["q"][l] * bb,
                            subset_by_index=[0, 2]))
        orbs = [(l, f, sol[l][1][:, i]) for l, i, f in occ]
        terms, out = energy(m, orbs)
        F = out - rho
        if np.linalg.norm(sw * F) < 2e-8:
            break
        hist = (hist + [(rho, F)])[-7:]          # Anderson mixing
        new = rho + 0.5 * F
        if len(hist) > 1:
            dR = np.array([rho - h[0] for h in hist[:-1]]).T
            dF = np.array([F - h[1] for h in hist[:-1]]).T
            g = np.linalg.lstsq(sw[:, None] * dF, sw * F, rcond=1e-10)[0]
            new = new - (dR + 0.5 * dF) @ g
        rho = new
    assert np.linalg.norm(sw * F) < 1e-6, "SCF not converged"
    return dict(E=terms.sum(), terms=terms, rho=out, V=V, orbs=orbs, sol=sol,
                eps=[sol[0][0][len(m["core"])], sol[1][0][0]])

# solver checks against exact hydrogen-like results
es = eigh(T[0] + pot(-2 * Z / r), OV, eigvals_only=True)[:2]
ep = eigh(T[1] + pot(-2 * Z / r), OV, eigvals_only=True)[0]
assert np.allclose([es[0], es[1], ep], [-Z**2, -Z**2 / 4, -Z**2 / 4], atol=1e-6)
rho1s = 4 * Z**3 * r**2 * np.exp(-2 * Z * r)
assert abs(0.5 * w @ (hartree(rho1s) * rho1s) - 5 * Z / 8) < 1e-6

zero_b, zero_r = np.zeros(nb - 2), np.zeros_like(r)
AE = dict(Vion=-2 * Z / r, b=[zero_b] * 2, Q=[zero_r] * 2, q=[0, 0], D0=[0, 0],
          core=[(0, 0, 2.0)])
slater = r**4 * np.exp(-4.5 * r)
slater = 6 * slater / (w @ slater)
ae = scf(AE, 2, 4, 2 * rho1s + slater)
F_REF = [2.0, 4.0]

def make_uspp(rc, V0, rQ):
    ins = r < rc
    k = np.where(~ins)[0][:NG]
    fit = Polynomial.fit(r[k], ae["V"][k], 7)
    Vc, dVc = fit(rc), fit.deriv()(rc)
    a, b4 = solve([[rc**2, rc**4], [2 * rc, 4 * rc**3]], [Vc - V0, dVc])
    Vloc = np.where(ins, V0 + a * r**2 + b4 * r**4, ae["V"])
    m = dict(b=[], Q=[], q=[], D0=[], D=[], B=[], core=[])
    nref = np.zeros_like(r)
    for l in (0, 1):
        eps, c = ae["eps"][l], ae["orbs"][l + 1][2]
        c = c * np.sign(spl(rc)[1:-1] @ c)
        psi, u0, u1 = Bf @ c, spl(rc)[1:-1] @ c, spl(rc, nu=1)[1:-1] @ c
        u2 = (l * (l + 1) / rc**2 + Vc - eps) * u0
        p = l + 1.0 + 2 * np.arange(3)
        co = solve([rc**p, p * rc**(p - 1), p * (p - 1) * rc**(p - 2)], [u0, u1, u2])
        phi = np.where(ins, (r[:, None]**p) @ co, psi)
        Tphi = (r[:, None]**(p - 2)) @ (co * (l * (l + 1) - p * (p - 1)))
        chi = np.where(ins, (eps - Vloc) * phi - Tphi, 0.0)
        B = w @ (phi * chi)
        q = w @ (psi**2 - phi**2)
        if rQ is None:
            Q = psi**2 - phi**2
        else:
            x = r / rQ
            Q = np.where(x < 1, q * 315 / 16 / rQ * x**2 * (1 - x**2)**3, 0.0)
        assert abs(w @ Q - q) < 1e-10 and np.all(phi[ins] > 0)
        m["b"].append(Bf.T @ (w * chi / B)); m["Q"].append(Q); m["q"].append(q)
        m["B"].append(B); m["D"].append(B + eps * q)
        m["D0"].append(B + eps * q - w @ (Q * Vloc))        # descreening
        nref += F_REF[l] * (phi**2 + Q)
    VH, (Exc, vxc) = hartree(nref), xc(nref)
    m["Vion"] = Vloc - VH - vxc
    m["dc"] = [-0.5 * w @ (VH * nref), Exc - w @ (vxc * nref)]
    return m

def probe(m, ref):     # ionisation, promotion, Janak slope and curvature
    h = 0.01
    up, dn = scf(m, 2, 4 + h, ref["rho"]), scf(m, 2, 4 - h, ref["rho"])
    ion, pro = scf(m, 2, 3, ref["rho"]), scf(m, 1, 5, ref["rho"])
    slope, eta = (up["E"] - dn["E"]) / (2 * h), (up["eps"][1] - dn["eps"][1]) / (2 * h)
    assert abs(slope - ae["eps"][1]) < 3e-5          # O(h^2) difference error
    assert abs((up["E"] + dn["E"] - 2 * ref["E"]) / h**2 - eta) < 2e-3
    assert abs(w @ ion["rho"] - 5 - 2 * len(m["core"])) < 1e-9
    return dict(I=ion["E"] - ref["E"], P=pro["E"] - ref["E"], slope=slope, eta=eta,
                Eion=ion["E"])

def janak(m, ref):     # I = -integral of eps_p over f_p from 3 to 4
    x, wt = np.polynomial.legendre.leggauss(5)
    return -sum(0.5 * b * scf(m, 2, 3.5 + 0.5 * a, ref["rho"])["eps"][1]
                for a, b in zip(x, wt))

pa = probe(AE, ae)
band = 2 * ae["eps"][0] + 4 * ae["eps"][1]
print(f"1 Ry = {RY_EV:.6f} eV; O atom Z=8, Zv=6, ref 2s2 2p4, box {R:.0f} bohr")
print(f"AE: E = {ae['E']:.6f} Ry, eps_s = {ae['eps'][0]:.6f}, eps_p = {ae['eps'][1]:.6f} Ry")
print(f"AE: sum f eps (valence) = {band:.6f} Ry, eta_p = {pa['eta']:.4f} Ry")
print(f"AE: I(2p) = {pa['I']:.6f} Ry, promotion 2s->2p = {pa['P']:.6f} Ry")
inputs = [("P1", 1.3, -2.0, None), ("P2", 1.6, -1.5, None),
          ("P3", 1.6, -1.5, 1.6), ("P4", 1.6, -1.5, 0.7)]
j05, j3 = np.argmin(abs(r - 0.5)), np.argmin(abs(r - 3.0))
M, REF, PR, ERR = {}, {}, {}, {}
for name, rc, V0, rQ in inputs:
    m = M[name] = make_uspp(rc, V0, rQ)
    ref = REF[name] = scf(m, 2, 4, slater)           # unrelated start density
    assert np.allclose(ref["eps"], ae["eps"], atol=2e-6)   # lowest states: no ghost
    assert abs(r[j3] * m["Vion"][j3] + 12) < 2e-5
    formula = band + sum(m["dc"])
    assert abs(ref["E"] - formula) < 2e-6
    p = PR[name] = probe(m, ref)
    eI, eP = p["I"] - pa["I"], p["P"] - pa["P"]
    ERR[name] = max(abs(eI), abs(eP))
    t = ref["terms"]
    print(f"{name}: rc = {rc} bohr, V0 = {V0} Ry, Q = "
          + ("raw" if rQ is None else f"shaped, rQ = {rQ} bohr"))
    print(f"  q_s,p = {m['q'][0]:.5f} {m['q'][1]:.5f}; B_s,p = {m['B'][0]:.5f} {m['B'][1]:.5f} Ry")
    print(f"  D_s,p = {m['D'][0]:.5f} {m['D'][1]:.5f}; D0_s,p = {m['D0'][0]:.5f} {m['D0'][1]:.5f} Ry")
    print(f"  Vion({r[j05]:.4f} bohr) = {m['Vion'][j05]:.5f} Ry; eps_s,p = "
          f"{ref['eps'][0]:.6f} {ref['eps'][1]:.6f} Ry")
    print(f"  kin {t[0]:.5f} D0 {t[1]:.5f} loc {t[2]:.5f} H {t[3]:.5f} xc {t[4]:.5f} Ry")
    print(f"  -E_H = {m['dc'][0]:.6f}, Exc-int(vxc n) = {m['dc'][1]:.6f} Ry")
    print(f"  E_ref direct {ref['E']:.6f}, formula {formula:.6f}, C = {ref['E'] - ae['E']:.6f} Ry")
    print(f"  dE/df_p = {p['slope']:.6f}, eta_p = {p['eta']:.4f}, "
          f"(eta-eta_AE)/2 = {(p['eta'] - pa['eta']) / 2:.4f} Ry")
    print(f"  E(O+) = {p['Eion']:.6f}, I = {p['I']:.6f}, error {eI:+.6f} Ry")
    print(f"  promotion = {p['P']:.6f}, error {eP:+.6f} Ry")

# raw Q: different terms, same sum
assert abs(REF["P1"]["E"] - REF["P2"]["E"]) < 3e-6
assert abs(REF["P1"]["terms"][0] - REF["P2"]["terms"][0]) > 0.1
jA, j4 = janak(AE, ae), janak(M["P4"], REF["P4"])
assert abs(jA - pa["I"]) < 2e-6 and abs(j4 - PR["P4"]["I"]) < 2e-6
print(f"Janak integral I: AE {jA:.6f} Ry, P4 {j4:.6f} Ry")

def rise(theta):       # rotate 2p into the next S-orthonormal p state of P2
    v = REF["P2"]["sol"][1][1]
    c = np.cos(theta) * v[:, 0] + np.sin(theta) * v[:, 1]
    return energy(M["P2"], [REF["P2"]["orbs"][0], (1, 4.0, c)])[0].sum() - REF["P2"]["E"]
r1, r2 = rise(0.01), rise(0.02)
assert r1 > 0 and abs(r2 / r1 - 4) < 0.2
print(f"P2 rise: theta 0.01 -> {r1:.4e} Ry, 0.02 -> {r2:.4e} Ry, ratio {r2 / r1:.3f}")

spread = lambda v: max(v) - min(v)
sE = spread([REF[n]["E"] for n in M])
sI, sP = spread([PR[n]["I"] for n in M]), spread([PR[n]["P"] for n in M])
assert sE > 5 * max(sI, sP)
print(f"spread: E_ref {sE:.5f} Ry ({sE * RY_EV:.2f} eV), I {sI:.5f} Ry, promotion {sP:.5f} Ry")
pairs = [(a, b) for a in M for b in M
         if REF[a]["E"] < REF[b]["E"] - 0.01 and ERR[a] > ERR[b]]
assert pairs
print("max |error| Ry:", " ".join(f"{n} {ERR[n]:.5f}" for n in M))
print("lower in energy yet less accurate:", " ".join(f"{a}<{b}" for a, b in pairs))
print(f"E_ref(P3)-E_ref(P2) = {REF['P3']['E'] - REF['P2']['E']:.5f} Ry, "
      f"P4-P2 = {REF['P4']['E'] - REF['P2']['E']:.5f} Ry")
mix = PR["P4"]["Eion"] - REF["P3"]["E"]
print(f"mixed 'I' = E_P4(O+) - E_P3(O) = {mix:.5f} Ry, error {mix - pa['I']:+.5f} Ry")
print("ALL CHECKS PASSED")
```

Running it gives:

```
1 Ry = 13.605693 eV; O atom Z=8, Zv=6, ref 2s2 2p4, box 22 bohr
AE: E = -148.946154 Ry, eps_s = -1.742724, eps_p = -0.676762 Ry
AE: sum f eps (valence) = -6.192495 Ry, eta_p = 0.9895 Ry
AE: I(2p) = 1.219877 Ry, promotion 2s->2p = 1.068137 Ry
P1: rc = 1.3 bohr, V0 = -2.0 Ry, Q = raw
  q_s,p = -0.01556 0.24838; B_s,p = -1.18037 -1.33388 Ry
  D_s,p = -1.15324 -1.50198; D0_s,p = -1.18081 -0.90279 Ry
  Vion(0.5005 bohr) = -12.55467 Ry; eps_s,p = -1.742724 -0.676762 Ry
  kin 11.69878 D0 -5.97276 loc -58.22677 H 27.30153 xc -6.32780 Ry
  -E_H = -27.301531, Exc-int(vxc n) = 1.967012 Ry
  E_ref direct -31.527014, formula -31.527014, C = 117.419140 Ry
  dE/df_p = -0.676767, eta_p = 0.9978, (eta-eta_AE)/2 = 0.0042 Ry
  E(O+) = -30.301748, I = 1.225266, error +0.005389 Ry
  promotion = 1.062817, error -0.005320 Ry
P2: rc = 1.6 bohr, V0 = -1.5 Ry, Q = raw
  q_s,p = 0.14874 0.38629; B_s,p = -1.34236 -1.05856 Ry
  D_s,p = -1.60157 -1.31999; D0_s,p = -1.35021 -0.68130 Ry
  Vion(0.5005 bohr) = -11.82640 Ry; eps_s,p = -1.742724 -0.676762 Ry
  kin 7.95483 D0 -5.42561 loc -55.02997 H 27.30153 xc -6.32780 Ry
  -E_H = -27.301531, Exc-int(vxc n) = 1.967012 Ry
  E_ref direct -31.527014, formula -31.527014, C = 117.419140 Ry
  dE/df_p = -0.676767, eta_p = 1.0141, (eta-eta_AE)/2 = 0.0123 Ry
  E(O+) = -30.291671, I = 1.235343, error +0.015466 Ry
  promotion = 1.062827, error -0.005310 Ry
P3: rc = 1.6 bohr, V0 = -1.5 Ry, Q = shaped, rQ = 1.6 bohr
  q_s,p = 0.14874 0.38629; B_s,p = -1.34236 -1.05856 Ry
  D_s,p = -1.60157 -1.31999; D0_s,p = -1.35338 -0.67541 Ry
  Vion(0.5005 bohr) = -11.61796 Ry; eps_s,p = -1.742724 -0.676762 Ry
  kin 7.95483 D0 -5.40839 loc -54.14433 H 26.76273 xc -6.19584 Ry
  -E_H = -26.762734, Exc-int(vxc n) = 1.924230 Ry
  E_ref direct -31.030998, formula -31.030999, C = 117.915155 Ry
  dE/df_p = -0.676767, eta_p = 1.0062, (eta-eta_AE)/2 = 0.0084 Ry
  E(O+) = -29.803344, I = 1.227655, error +0.007778 Ry
  promotion = 1.067705, error -0.000431 Ry
P4: rc = 1.6 bohr, V0 = -1.5 Ry, Q = shaped, rQ = 0.7 bohr
  q_s,p = 0.14874 0.38629; B_s,p = -1.34236 -1.05856 Ry
  D_s,p = -1.60157 -1.31999; D0_s,p = -1.37053 -0.71994 Ry
  Vion(0.5005 bohr) = -13.61250 Ry; eps_s,p = -1.742724 -0.676762 Ry
  kin 7.95483 D0 -5.62083 loc -63.74894 H 32.86121 xc -7.99106 Ry
  -E_H = -32.861212, Exc-int(vxc n) = 2.508914 Ry
  E_ref direct -36.544793, formula -36.544793, C = 112.401361 Ry
  dE/df_p = -0.676770, eta_p = 1.0617, (eta-eta_AE)/2 = 0.0361 Ry
  E(O+) = -35.257409, I = 1.287384, error +0.067507 Ry
  promotion = 1.083876, error +0.015740 Ry
Janak integral I: AE 1.219877 Ry, P4 1.287384 Ry
P2 rise: theta 0.01 -> 2.8673e-04 Ry, 0.02 -> 1.1387e-03 Ry, ratio 3.971
spread: E_ref 5.51379 Ry (75.02 eV), I 0.06212 Ry, promotion 0.02106 Ry
max |error| Ry: P1 0.00539 P2 0.01547 P3 0.00778 P4 0.06751
lower in energy yet less accurate: P2<P3 P4<P1 P4<P2 P4<P3
E_ref(P3)-E_ref(P2) = 0.49602 Ry, P4-P2 = -5.01778 Ry
mixed 'I' = E_P4(O+) - E_P3(O) = -4.22641 Ry, error -5.44629 Ry
ALL CHECKS PASSED
```
